\section*{Entropic repulsion of a surface step between two fixed neighbours}

\section{Scaling fixes the form}

A surface step runs on average along $y$. Its position $x(y)$ is confined between two straight, immobile neighbouring steps at $x=0$ and $x=W=2L$, where $L$ is the mean terrace width. The step may neither touch nor cross its neighbours. For small slopes its excess energy is
\begin{equation}
H=\int \frac{B}{2}\left(\frac{dx}{dy}\right)^2dy ,
\label{H}
\end{equation}
where the stiffness $B$ has units of energy per length. It includes the entropy of the atomic kinks, so $H$ is a coarse-grained free energy and $B$ depends on temperature. We seek the free energy of confinement per length, $F$, measured from that of an unconfined step, and the distribution $P(x)$.

Because \eqref{H} is quadratic in the slope, lengths along $x$ and along $y$ can be given independent units, $X$ and $Y$. Since $H/kT$ is a pure number,
\begin{equation}
\left[\frac{B}{kT}\right]=\frac{Y}{X^2},\qquad
\left[\frac{F}{kT}\right]=\frac1Y,\qquad [L]=X .
\end{equation}
For a long step the one combination of $B/kT$ and $L$ with unit $1/Y$ is $kT/(BL^2)$. Hence
\begin{equation}
F=c\,\frac{(kT)^2}{BL^2},\qquad P(x)=\frac1L\,p\!\left(\frac xL\right),
\label{scaling}
\end{equation}
with a number $c$ and a function $p$ that is symmetric about $x=L$. The inverse-square law is thus settled before any equation is solved. It remains to find $c$ and $p$, and to relate $B$ to atomic quantities.

\section{Stiffness from kinks}

On a square lattice of spacing $a$, let the step position change by $n$ cells between adjacent columns, at an energy cost $\varepsilon|n|$. Each jump has weight $q^{|n|}$ with $q=e^{-\varepsilon/kT}$. The geometric series gives
\begin{equation}
\sum_n q^{|n|}=\frac{1+q}{1-q},\qquad
\sum_n n^2q^{|n|}=\frac{2q(1+q)}{(1-q)^3}.
\end{equation}
Their ratio is the mean square jump. With $(1-q)^2/q=q^{-1}-2+q=4\sinh^2(\varepsilon/2kT)$,
\begin{equation}
\langle n^2\rangle=\frac{2q}{(1-q)^2}=\frac{1}{2\sinh^2(\varepsilon/2kT)} .
\label{n2}
\end{equation}

A length $y$ contains $y/a$ independent jumps, so the net displacement $u$ has variance $(y/a)a^2\langle n^2\rangle=ay\langle n^2\rangle$, and for many jumps it is Gaussian. In the continuum model a piece of length $y$ with displacement $u$ has weight $\exp[-Bu^2/(2kTy)]$, whose variance is $kTy/B$. Equating the variances gives
\begin{equation}
B=\frac{kT}{a\langle n^2\rangle}=\frac{2kT}{a}\sinh^2\frac{\varepsilon}{2kT}.
\label{B}
\end{equation}

\section{The particle in a box}

Let $Z(x,y)$ be the summed weight of all allowed configurations that end at $x$ after a length $y$. Adding a short piece $\delta$ convolves $Z$ with the normalized Gaussian $G_\delta(u)$ of variance $kT\delta/B$. Normalizing $G_\delta$ removes the free energy of the unconfined step, so the result is the cost of confinement alone. Away from the neighbours,
\begin{align}
Z(x,y+\delta)&=\int G_\delta(u)\,Z(x-u,y)\,du\nonumber\\
&=Z(x,y)+\frac{kT\delta}{2B}\,\frac{\partial^2Z}{\partial x^2}+O(\delta^2),
\end{align}
because the term linear in $u$ averages to zero. As $\delta\to0$,
\begin{equation}
\frac{\partial Z}{\partial y}=\frac{kT}{2B}\frac{\partial^2Z}{\partial x^2}.
\label{diff}
\end{equation}
Multiplied by $-kT$, this is a Schr\"odinger equation in imaginary time: $y$ plays the part of time, $kT$ of $\hbar$, and $B$ of mass. The step itself remains classical.

\subsection{Boundary condition}

The lattice model shows what happens at a neighbour. Let $\psi_i$ be an eigenvector on the allowed sites $i=1,2,\dots$, and let $S_i=\sum_jq^{|i-j|}\psi_j$, which is proportional to $\psi_i$. Extending the sum to the forbidden site $i=0$ gives
\begin{equation}
S_0=\sum_{j\ge1}q^{j}\psi_j=q\sum_{j\ge1}q^{j-1}\psi_j=qS_1 ,
\end{equation}
so the extended eigenvector obeys $\psi_0=q\psi_1$. A straight line through these two values reaches zero at a distance $d$ behind the neighbour, where $\psi_0/d=(\psi_1-\psi_0)/a$. Therefore
\begin{equation}
d=\frac{aq}{1-q}.
\label{shift}
\end{equation}
For $d\ll L$ the condition becomes $Z=0$ at $x=0$ and, by symmetry, at $x=2L$. The leading lattice correction replaces $W$ by $W+2d$.

\subsection{States and free energy}

Inserting $Z=\phi(x)e^{-Ey/kT}$ into \eqref{diff} and multiplying by $-kT$ gives
\begin{equation}
-\frac{(kT)^2}{2B}\phi''=E\phi,\qquad \phi(0)=\phi(2L)=0 .
\end{equation}
Since $\int_0^{2L}\sin^2(j\pi x/2L)\,dx=L$, the normalized solutions are
\begin{equation}
\phi_j=\frac{1}{\sqrt L}\sin\frac{j\pi x}{2L},\qquad
E_j=\frac{(kT)^2}{2B}\left(\frac{j\pi}{2L}\right)^2 .
\label{states}
\end{equation}
Here $E_j$ is an energy per length. The weight of all paths from $x'$ to $x$ is
\begin{equation}
Z(x,x';y)=\sum_j\phi_j(x)\phi_j(x')\,e^{-E_jy/kT}.
\label{prop}
\end{equation}
For a step of large length $W_y$ the state $j=1$ dominates, and $-(kT/W_y)\ln Z$ tends to $E_1$:
\begin{equation}
F=\frac{\pi^2(kT)^2}{8BL^2}.
\label{F}
\end{equation}
So $c=\pi^2/8$. The next state is suppressed by $e^{-y/\xi}$, where
\begin{equation}
\xi=\frac{kT}{E_2-E_1}=\frac{kT}{3E_1}=\frac{8BL^2}{3\pi^2kT}.
\label{xi}
\end{equation}
Thus $F\xi=kT/3$: confinement costs a third of $kT$ per correlation length.

\section{Position distribution}

An interior point at $x$ joins two pieces of step, of lengths $y_1$ and $y_2$, whose far ends are at $x_a$ and $x_b$. Their weights multiply:
\begin{equation}
P(x)=\frac{Z(x,x_a;y_1)\,Z(x_b,x;y_2)}{Z(x_b,x_a;y_1+y_2)} .
\end{equation}
When $y_1,y_2\gg\xi$, each factor keeps its first term. The exponentials and the factors $\phi_1(x_a)\phi_1(x_b)$ cancel, leaving
\begin{equation}
P(x)=\phi_1^2(x)=\frac1L\sin^2\frac{\pi x}{2L}.
\label{P}
\end{equation}
One power of the sine comes from each side. At a free end there is one side, hence one power; with $\int_0^{2L}\sin(\pi x/2L)\,dx=4L/\pi$,
\begin{equation}
P_{\rm end}(x)=\frac{\pi}{4L}\sin\frac{\pi x}{2L}.
\end{equation}
Data taken near a step end should therefore not be fitted with \eqref{P}. At a distance $\xi$ from a free end $LP$ is within about $0.02$ of \eqref{P}. An end pinned off centre admixes $\phi_2$, which decays only as $e^{-y/\xi}$: for pinning at $x=L/2$ the deviation of $LP$ is still $0.4$ at $\xi$ and $0.06$ at $3\xi$.

For the variance put $u=x/L-1$, so that $LP=\cos^2(\pi u/2)=(1+\cos\pi u)/2$. Two integrations by parts give $\int_{-1}^1u^2\cos\pi u\,du=-4/\pi^2$, and
\begin{equation}
\frac{\langle(x-L)^2\rangle}{L^2}=\frac12\left(\frac23-\frac4{\pi^2}\right)=\frac13-\frac2{\pi^2}=0.1307 .
\label{var}
\end{equation}
The probability of lying within $L/2$ of either neighbour is $2\int_0^{1/2}\sin^2(\pi u/2)\,du=\frac12-\frac1\pi=0.18$; a uniform distribution would give $0.5$.

Neither $B$ nor $T$ appears in \eqref{P}. In this model a terrace-width histogram cannot yield the stiffness. That requires another quantity, such as $\xi$, which gives $B/kT$.

\section{The repulsion and its origin}

Written in terms of the distance between the neighbours, $F=\pi^2(kT)^2/(2BW^2)$. Moving one neighbour by $dW$ changes $W$ by the same amount, so the outward force per length on it is
\begin{equation}
-\frac{dF}{dW}=\frac{\pi^2(kT)^2}{BW^3}=\frac{\pi^2(kT)^2}{8BL^3}=\frac FL .
\label{force}
\end{equation}
The free energy is inverse-square and the force inverse-cube. The derivative $-dF/dL=2F/L$ is twice as large because changing $L$ by $dL$ changes $W$ by $2\,dL$. Since the position of the middle step has been averaged over, $F$ depends on $W$ alone. Such free energies do not add up from pairs. A law $c'/r^2$ between adjacent, equally spaced steps, fitted to $F$, would give $27\pi^2/16=16.7$ for two steps in the box, in units of $(kT)^2/(BW^2)$; the correct value, found below, is $24.7$.

To separate energy from entropy, hold $L$ and $\varepsilon$ fixed and vary $T$. Equations \eqref{n2}, \eqref{B} and \eqref{F} give $F=\pi^2akT\langle n^2\rangle/(8L^2)\propto T/\sinh^2z$ with $z=\varepsilon/2kT$. Since $dz/d\ln T=-z$,
\begin{equation}
\frac{d\ln F}{d\ln T}=1+2z\coth z .
\end{equation}
With $S=-dF/dT$, the internal energy of confinement is
\begin{equation}
U=F+TS=F\left(1-\frac{d\ln F}{d\ln T}\right)
=-F\,\frac{\varepsilon}{kT}\coth\frac{\varepsilon}{2kT}.
\label{U}
\end{equation}
It is negative: the confined step contains fewer kinks and so has less energy. The entropy term $-TS=F-U$ exceeds $F$ and supplies the whole repulsion.

At low temperature $\langle n^2\rangle\to2q$, so $F\to\pi^2akTq/(4L^2)$ vanishes exponentially, while $\xi=kT/3F$ grows. The formulas then apply only to correspondingly longer steps.

\section{When all steps wander}

Let all steps be free, with mean spacing $L$. Their joint weight obeys \eqref{diff} in each coordinate and vanishes where two steps meet. Continued antisymmetrically to all orderings, it is a wave function of free fermions. For an odd number $N$ of steps on a ring of length $NL$, the lowest state fills the wave numbers $k=2\pi m/(NL)$ with $|m|\le(N-1)/2$. For large $N$ they cover $-\pi/L<k<\pi/L$ uniformly, so $\langle k^2\rangle=\pi^2/(3L^2)$ and the free energy per step and length is
\begin{equation}
F_{\rm all}=\frac{(kT)^2}{2B}\langle k^2\rangle=\frac{\pi^2(kT)^2}{6BL^2}=\frac43F .
\end{equation}
As a test of the fermion rule, two non-crossing steps in one box were diagonalized directly on a grid. The lowest value is $24.65$ in units of $(kT)^2/(BW^2)$; filling the two lowest box states gives $\frac{\pi^2}{2}(1+4)=24.67$.

The gaps also fluctuate more. In units of $L$, let $g(t)$ be the gap distribution and $Q(s)$ the probability that an interval of length $s$ contains no step. Its left edge must lie in a gap $t>s$, within a stretch $t-s$, so
\begin{equation}
Q(s)=\int_s^\infty(t-s)g(t)\,dt,\qquad
\int_0^\infty Q\,ds=\frac{\langle t^2\rangle}{2}.
\end{equation}
For free fermions $Q(s)=\det(1-K)$, where $K(x,x')=\sin[\pi(x-x')]/[\pi(x-x')]$ acts on the interval; this is the determinant of orbital overlaps taken outside it. Numerically $2\int Q\,ds-1=0.180$, against $0.131$ for fixed neighbours. Sampling the eigenvalue angles of random unitary matrices, which have the same joint density as the fermions on a ring, gives $0.178$.

\section{Worked example}

The parameters are rough values in the regime of vicinal SrTiO$_3$(001), an oxide substrate for epitaxy, during an anneal: $a=0.39$ nm (also the step height), $T=1300$ K, $\varepsilon=0.25$ eV and $L=50a=19.5$ nm, a miscut of $1.15^\circ$. Then $kT=0.1120$ eV, $q=0.1074$ and $\langle n^2\rangle=0.2695$. From \eqref{B},
\begin{equation}
B=\frac{0.1120\ \mathrm{eV}}{0.39\ \mathrm{nm}\times0.2695}=1.07\ \mathrm{eV/nm}.
\end{equation}
The free energy follows from
\begin{equation}
FL^2=\frac{\pi^2(0.1120)^2}{8\times1.066}=0.0145\ \mathrm{eV\,nm}.
\end{equation}
Division by $(19.5\ \mathrm{nm})^2$ gives $F=38$ meV/$\mu$m, or $6.1\times10^{-15}$ J/m. The force per length is $F/L=2.0\ \mu$eV/nm$^2$, the rms wandering $\sqrt{0.1307}\,L=7.0$ nm, and the correlation length
\begin{equation}
\xi=\frac{8\times1.066\times19.5^2}{3\pi^2\times0.1120}\ \mathrm{nm}=0.98\ \mu\mathrm{m}.
\end{equation}

\subsection{Comparison with the lattice}

An independent calculation uses the kink model directly. For $W=Ma$ the normalized transfer matrix is
\begin{equation}
T_{ij}=\frac{1-q}{1+q}\,q^{|i-j|},\qquad i,j=1,\dots,M-1,
\end{equation}
and its largest eigenvalue $\lambda_1$ gives $F=-(kT/a)\ln\lambda_1$. The result lies $0.49\%$ below the box formula. The difference falls to $0.24\%$ and $0.12\%$ when $L$ is doubled and quadrupled, as a wall shift requires. Equation \eqref{shift} gives $d=0.047$ nm and a relative change of about $-2d/L=-0.48\%$, which accounts for nearly all of it.

Matrix powers for a long step, pinned off centre at one end and free at the other, reproduce $LP$ within $0.0024$ in the interior and $LP_{\rm end}$ within $0.0028$ at the free end. Moving a neighbour by one cell each way gives a force of $1.94\ \mu$eV/nm$^2$, against $1.96$ from \eqref{force}. A temperature derivative gives $U/F=-2.76$, against $-2.77$ from \eqref{U}, and $-TS/F=3.76$. The remaining values are in the numerical output.

\subsection{Effects left out of the box model}

\emph{Elastic repulsion.} Steps also repel through the strain they cause, with an energy per length $A/r^2$ at separation $r$. A dimensional estimate is $A\sim(\sigma h)^2/E_Y$, with surface stress $\sigma$, step height $h$ and Young's modulus $E_Y$. The rough values $1$ N/m, $0.39$ nm and $250$ GPa give $A=0.0038$ eV\,nm, good to an order of magnitude at best. In the scaling of the first section $AB/(kT)^2$ is a pure number, so $c$ in \eqref{scaling} becomes a function of it and the inverse-square law survives. On the lattice, $T_{ij}$ is multiplied by $e^{-(V_i+V_j)a/2kT}$, where $V$ is the sum of the two repulsions. The ratio $4F(2L)/F(L)$ is then $1.000$, but $F$ rises from $38$ to $75$ meV/$\mu$m. This exceeds the sum of $38$ and the $20$ meV/$\mu$m of a straight centred step. Most of the excess arises because $V$ is smallest at the centre and the wandering step samples larger values; the rest is the added cost of confining the step to a narrower distribution. The variance falls to $0.102L^2$. More distant steps are left out of $V$; held fixed at spacing $L$, they add a nearly constant $13$ meV/$\mu$m and leave the variance almost unchanged. For these numbers elasticity is not a small correction, but its size is as uncertain as $A$: a tenth of this $A$ raises $F$ by a factor of $1.1$, ten times this $A$ by a factor of $8$.

\emph{Kink energy.} With all else fixed, $\varepsilon=0.20$ eV gives $F=69$ meV/$\mu$m and $\varepsilon=0.30$ eV gives $22$ meV/$\mu$m. Since $F\propto1/\sinh^2(\varepsilon/2kT)$, a small relative error in the kink energy enters $F$ almost threefold here.

\emph{Finite length.} For a step $2\ \mu$m long, pinned at the box centre at both ends, the variance at its middle is $0.112L^2$. The even states $\phi_2,\phi_4,\dots$ vanish at the centre, so the first admixture is $\phi_3$, with relative amplitude of magnitude
\begin{equation}
\eta=e^{-(E_3-E_1)y/kT}=e^{-8y/3\xi}=0.065,\qquad y=1\ \mu\mathrm{m}.
\end{equation}
To first order its interference with $\phi_1$ changes the variance by $-3\eta L^2/\pi^2=-0.020L^2$, which explains the reduction.

\emph{Misalignment.} A step running at $5.7^\circ$ to the atomic row carries one forced kink per ten columns. A bias $e^{\eta'n}$ on each jump sets this mean slope. Its product over all columns depends only on the end points, so the fluctuations about the mean line are those of the biased jumps. Their variance is $1.12$ times the aligned value. With parallel neighbours, $W$ still measured along $x$ and $F$ taken per length along $y$, $F$ rises by $12\%$ for wide terraces; on the lattice with stepped neighbours at $L=50a$ the rise is $13\%$.

\subsection{Relation to real substrates}

The cell size and annealing temperature are realistic for SrTiO$_3$. The kink energy is an assumed round value, and the result depends strongly on the miscut. At a miscut of $0.23^\circ$ the terraces are five times wider. With the other parameters fixed, $F$ then falls by a factor of $25$, to about $1.5$ meV/$\mu$m, and $\xi$ grows by the same factor, to about $24\ \mu$m. Equation \eqref{P} then needs uninterrupted steps much longer than that, and time for them to equilibrate. Real neighbours are not fixed either; without elasticity, freeing all steps multiplies $F$ by $4/3$, and the elastic estimate, taken at face value, roughly doubles the fixed-neighbour value. The two factors do not multiply: with all steps free and every pair repelling as $A/r^2$, the free energy per step is $\frac43\lambda^2F$ with $\lambda(\lambda-1)=AB/(kT)^2$, about $2.1F$ here. Charged steps, step bunching and incomplete equilibration on cooling are not included. An image taken at room temperature may record a configuration frozen in at some higher, unknown temperature, and it is that temperature which belongs in $F$ and $\xi$.

For use in a step simulation, \eqref{F} is justified when $a$ and $d$ are both much smaller than $L$, the step length $W_y$ is much larger than $L$ and $\xi$, the neighbours are nearly straight, and $AB/(kT)^2$ is at most about $0.01$, where the repulsion raises $F$ by $4\%$; at $0.1$ it already adds a third. The limit of a long step is reached slowly if both ends are pinned: with the ends at the box centre, and measured from an unconfined step pinned in the same way, the free energy per length is still $8\%$ below \eqref{F} at $W_y=100\xi$. The condition on $a$ is separate because $d$ vanishes at low temperature. In the example $AB/(kT)^2=0.0038\times1.066/0.1120^2=0.32$, so the lattice calculation with $V$ included is the better choice.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Cell and step height a: 0.39 nm
Temperature: 1300 K
Thermal energy kT: 0.1120 eV
Kink energy: 0.25 eV
Mean terrace width L: 19.50 nm (50 cells)
Box width W = 2L: 39.00 nm
Miscut angle: 1.15 degrees
Kink weight q: 0.1074
Mean square jump <n^2>: 0.2695 cells^2
Stiffness B: 1.066 eV/nm
Variance / L^2, box: 0.1307
Variance / L^2, lattice: 0.1313
Rms wandering, box: 7.05 nm
Probability within L/2 of a neighbour: 0.1817
Largest deviation of L*P, interior: 0.0024
Largest deviation of L*P, free end: 0.0028
Coefficient F*L^2: 0.01452 eV nm
Free energy F, box: 38.19 meV/um
Free energy F, box, SI: 6.119e-15 J/m
Free energy F, lattice: 38.01 meV/um
Lattice minus box, terrace 1L: -0.494 %
Lattice minus box, terrace 2L: -0.244 %
Lattice minus box, terrace 4L: -0.121 %
Wall shift a*q/(1-q): 0.0469 nm
Force per length, box: 1.959 ueV/nm^2
Force per length, lattice: 1.944 ueV/nm^2
Correlation length, box: 978 nm
Correlation length, lattice: 983 nm
Energy part U/F, formula: -2.768
Energy part U/F, lattice: -2.756
Entropy part -TS/F, lattice: 3.756
Two steps, unit box, grid: 24.647 (kT)^2/(B W^2)
Two steps, fermion value: 24.674 (kT)^2/(B W^2)
All steps free, F ratio to fixed: 1.3333
All steps free, gap variance / L^2: 0.1800
Same, sampled: 0.1777
Surface stress: 1.0 N/m
Young's modulus: 250 GPa
Elastic coefficient A: 0.00380 eV nm
Elastic energy, straight centred step: 19.97 meV/um
F with elastic term, lattice: 75.07 meV/um
Same, ratio to lattice F without it: 1.975
Elastic case, 4F(2L)/F(L): 1.0004
Variance / L^2 with elastic term: 0.1022
Length of pinned step: 2000 nm
Variance / L^2 at its middle: 0.1119
Tilt off the row: 5.71 degrees
Jump variance, tilted / aligned: 1.120
Stiffness, kink energy 0.20 eV: 0.593 eV/nm
F, kink energy 0.20 eV: 68.66 meV/um
Stiffness, kink energy 0.30 eV: 1.813 eV/nm
F, kink energy 0.30 eV: 22.46 meV/um
\end{verbatim}
